# Base transport factor and emitter efficiency of a uniform npn transistor

## 1. Premises and conventions

One-dimensional npn transistor in steady state; all currents refer to the same area.

- **Doping.** Each layer is uniformly doped. $N_E$ and $N_B$ are the net ionised densities in emitter and base, equal to the equilibrium majority-carrier densities there.
- **Widths.** $W$ and $W_E$ are the neutral widths of base and emitter, held fixed.
- **Low injection.** The majority density in each neutral layer keeps its equilibrium value.
- **Transport.** Minority carriers move by diffusion, with constant diffusion coefficients $D_{nB}$, $D_{pE}$ and constant lifetimes $\tau_n$, $\tau_p$. Minority carriers are non-degenerate.
- **Space-charge layers.** No net recombination occurs in them, and both quasi-Fermi levels are flat across them. Ohmic drops are omitted.
- **Contacts.** The excess minority density vanishes at the emitter and collector contacts.
- **Bias.** $V_{BE}>0$ and $V_{BC}=0$. Section 8 extends the result to a reverse-biased collector.

In each layer $n_i^2$ denotes the equilibrium product of electron and hole densities: $n_{iB}^2$ in the base, $n_{iE}^2$ in the emitter. They may differ. The equilibrium minority densities are therefore

$$n_{B0}=\frac{n_{iB}^2}{N_B},\qquad p_{E0}=\frac{n_{iE}^2}{N_E}.$$

The diffusion lengths are $L_n=\sqrt{D_{nB}\tau_n}$ and $L_{pE}=\sqrt{D_{pE}\tau_p}$. The thermal voltage is $V_T=k_BT/q$, with $q>0$.

Signs: $J_C$ flows into the collector terminal, $J_B$ into the base terminal, $J_E$ out of the emitter terminal. Charge conservation gives $J_E=J_B+J_C$. The gains are

$$\alpha=\frac{J_C}{J_E},\qquad \beta=\frac{J_C}{J_B}.$$

## 2. Boundary values at the emitter junction

With the majority density fixed, the majority quasi-Fermi level keeps its distance from the band edges. A non-degenerate minority density then grows by $\exp(\delta/k_BT)$, where $\delta$ is the separation of the quasi-Fermi levels. Flat levels across the space-charge layer make $\delta=qV_{BE}$ at both of its edges. The excess densities there are

$$\Delta n_0=\frac{n_{iB}^2}{N_B}\,\Theta,\qquad \Delta p_0=\frac{n_{iE}^2}{N_E}\,\Theta,\qquad \Theta=e^{V_{BE}/V_T}-1 .$$

The common factor $\Theta$ will cancel from the gains.

At the collector junction $V_{BC}=0$, so the excess densities at both of its edges are zero. In the collector the excess hole density vanishes at both ends of the neutral layer. The diffusion equation with decay then has the zero solution, and no hole current flows there. Hence $J_C$ is the electron current that reaches the collector junction.

## 3. Electrons in the base

Let $x$ run from the emitter-side edge ($x=0$) to the collector-side edge ($x=W$). The electron flux towards the collector is $-D_{nB}\,d\Delta n/dx$. Its loss per unit length is the recombination rate $\Delta n/\tau_n$:

$$D_{nB}\frac{d^2\Delta n}{dx^2}=\frac{\Delta n}{\tau_n}
\quad\Longrightarrow\quad
\frac{d^2\Delta n}{dx^2}=\frac{\Delta n}{L_n^2}.$$

Two independent solutions are $\sinh[(W-x)/L_n]$ and $\sinh(x/L_n)$. The condition $\Delta n(W)=0$ removes the second. The condition $\Delta n(0)=\Delta n_0$ fixes the first:

$$\Delta n(x)=\Delta n_0\,\frac{\sinh[(W-x)/L_n]}{\sinh(W/L_n)} .$$

Write $u=W/L_n$. Multiplying the flux by $q$ gives the electron currents at the two edges, counted positive for electrons moving towards the collector:

$$J_{nE}=\frac{qD_{nB}\Delta n_0}{L_n}\coth u,\qquad
J_{nC}=\frac{qD_{nB}\Delta n_0}{L_n}\frac{1}{\sinh u}.$$

The base transport factor is the fraction of injected electrons that arrives:

$$\boxed{\alpha_T=\frac{J_{nC}}{J_{nE}}=\frac{1}{\cosh u}=\operatorname{sech}\frac{W}{L_n}}$$

**Balance check.** The recombination current in the base is

$$J_{\rm rec}=\frac{q}{\tau_n}\int_0^W\Delta n\,dx
=\frac{qD_{nB}\Delta n_0}{L_n}\,\frac{\cosh u-1}{\sinh u}=J_{nE}-J_{nC}.$$

The integral of the profile accounts for the whole difference between the edge currents.

**Time picture.** The stored electron charge has magnitude $Q_B=J_{\rm rec}\tau_n$. Define the transit time as $t_B=Q_B/J_{nC}$. Then

$$t_B=\tau_n(\cosh u-1),\qquad \frac{J_{nC}}{J_{\rm rec}}=\frac{\tau_n}{t_B}.$$

For $u\ll1$, $\cosh u-1\to u^2/2$, so $t_B\to W^2/(2D_{nB})$. The lifetime drops out of the transit time in this limit but stays in the current ratio.

## 4. Holes in the emitter

Let $y$ run from the emitter-side edge of the space-charge layer ($y=0$) to the emitter contact ($y=W_E$). Excess holes obey the same type of equation:

$$\frac{d^2\Delta p}{dy^2}=\frac{\Delta p}{L_{pE}^2},\qquad \Delta p(0)=\Delta p_0,\qquad \Delta p(W_E)=0 .$$

The argument of Section 3 gives

$$\Delta p(y)=\Delta p_0\,\frac{\sinh[(W_E-y)/L_{pE}]}{\sinh(W_E/L_{pE})},$$

and the hole current injected at $y=0$ is

$$J_{pE}=\frac{qD_{pE}\Delta p_0}{L_{pE}}\coth\frac{W_E}{L_{pE}}
=\frac{qD_{pE}\Delta p_0}{L_{pE}\tanh(W_E/L_{pE})}.$$

Two limits follow from the denominator:

- $W_E\ll L_{pE}$: $L_{pE}\tanh(W_E/L_{pE})\to W_E$. The contact sets the hole gradient.
- $W_E\gg L_{pE}$: $L_{pE}\tanh(W_E/L_{pE})\to L_{pE}$. Recombination inside the emitter sets it.

## 5. Emitter efficiency

Electrons moving from emitter to base and holes moving from base to emitter carry electric current in the same direction. With no recombination in the space-charge layer, $J_E=J_{nE}+J_{pE}$. The emitter efficiency is the electron share:

$$\gamma=\frac{J_{nE}}{J_{nE}+J_{pE}}=\frac{1}{1+G},\qquad G=\frac{J_{pE}}{J_{nE}} .$$

Insert the currents and the boundary values. The factors $q$ and $\Theta$ cancel:

$$G=\frac{D_{pE}\,N_B\,n_{iE}^2\;L_n\tanh(W/L_n)}{D_{nB}\,N_E\,n_{iB}^2\;L_{pE}\tanh(W_E/L_{pE})}.$$

This holds for any $W/L_n$. For $W\ll L_n$, $L_n\tanh(W/L_n)\to W$, and $G$ becomes

$$G_0=\frac{D_{pE}\,N_B\,W\,n_{iE}^2}{D_{nB}\,N_E\,n_{iB}^2\,L_{pE}\tanh(W_E/L_{pE})},$$

$$\boxed{\gamma\simeq\frac{1}{1+G_0}\qquad(W\ll L_n)}$$

The two forms are related by $G=G_0\,\tanh u/u$.

With the other parameters fixed, $G$ is proportional to $n_{iE}^2/n_{iB}^2$, so a larger ratio lowers $\gamma$.

## 6. Current gains

Because $J_C=J_{nC}$,

$$\alpha=\frac{J_{nC}}{J_{nE}}\,\frac{J_{nE}}{J_E}=\alpha_T\gamma .$$

From $J_B=J_E-J_C=(1-\alpha)J_E$,

$$\boxed{\alpha=\gamma\alpha_T,\qquad \beta=\frac{\alpha}{1-\alpha}}$$

The reciprocal separates the two losses. Since $1/\beta=1/\alpha-1$ and $1/\alpha=(1+G)\cosh u$,

$$\frac1\beta=(\cosh u-1)+G\cosh u=(\cosh u-1)+G_0\,\frac{\sinh u}{u}.$$

The first term is $J_{\rm rec}/J_C$, the second $J_{pE}/J_C$. With perfect emitter efficiency, $G=0$, the gain is $\beta_T=1/(\cosh u-1)=\tau_n/t_B$.

**Sensitivity.** Differentiating $\beta=\alpha/(1-\alpha)$ gives

$$\frac{d\beta}{\beta}=\frac{1}{1-\alpha}\,\frac{d\alpha}{\alpha}=(1+\beta)\frac{d\alpha}{\alpha}.$$

A small relative error in $\alpha$ is multiplied by $1+\beta$ in $\beta$.

## 7. Thin-base forms and their order

Expanding for small $u$,

$$\alpha_T=1-\frac{W^2}{2L_n^2}+O(u^4),\qquad
\frac{\tanh u}{u}=1-\frac{u^2}{3}+O(u^4).$$

There are two ways to obtain a thin-base gain.

**Product form.** Use $\alpha_{\rm prod}=(1-u^2/2)/(1+G_0)$ and $\beta_{\rm prod}=\alpha_{\rm prod}/(1-\alpha_{\rm prod})$, for $u^2<2$.

**Sum form.** Keep the leading term of each loss:

$$\frac{1}{\beta_{\rm sum}}=\frac{W^2}{2L_n^2}+G_0 .$$

They bracket the gain of Section 6:

1. For $t>0$, $\tanh t<t$, because both sides vanish at $t=0$ and the slope $\operatorname{sech}^2t$ is below 1. Also $\operatorname{sech}t<1$. Hence
$$1-\operatorname{sech}u=\int_0^u\operatorname{sech}t\,\tanh t\,dt<\int_0^u t\,dt=\frac{u^2}{2}.$$
So $1-u^2/2$ lies below $\alpha_T$.
2. From $\tanh u<u$, $G<G_0$, so $1/(1+G_0)$ lies below $\gamma$. Both factors of $\alpha_{\rm prod}$ are too small. Since $\alpha/(1-\alpha)$ increases with $\alpha$, $\beta_{\rm prod}<\beta$.
3. The power series of $\cosh u$ and $\sinh u$ have positive coefficients, so $\cosh u-1>u^2/2$ and $\sinh u/u>1$. Each loss in $1/\beta$ exceeds its leading term, and $\beta<\beta_{\rm sum}$.

Therefore

$$\beta_{\rm prod}<\beta<\beta_{\rm sum}\qquad(0<u^2<2).$$

## 8. Reverse-biased collector

Let $V_{BC}<0$ be fixed. The excess electron density at $x=W$ is now the constant $\Delta n_W=n_{B0}(e^{V_{BC}/V_T}-1)$. By linearity,

$$\Delta n(x)=\frac{\Delta n_0\sinh[(W-x)/L_n]+\Delta n_W\sinh(x/L_n)}{\sinh(W/L_n)} .$$

The second term adds constants to $J_{nE}$ and $J_{nC}$. The hole current in the collector is also constant at fixed $V_{BC}$. When $V_{BE}$ changes at fixed widths, these constants drop out of the differentials. The ratios $dJ_{nC}/dJ_{nE}$ and $dJ_{nE}/dJ_E$ equal the $\alpha_T$ and $\gamma$ found above. The formulas then give the incremental gains $dJ_C/dJ_E$ and $dJ_C/dJ_B$.

## 9. Illustration: 4H-SiC power transistor with short base lifetime

Conditions: $T$ = 300 K, $V_{BC}=0$, collector current density $J_C$ = 20 A/cm². The base band gap is 3.26 eV (compiled value, Deguchi 2016, temperature not stated), taken to apply at this $T$. All parameters in the following table are assumed, so the resulting gains belong to this model.

| Assumed parameter | Base | Emitter |
|---|---|---|
| Neutral width (nm) | 1000 | 1000 |
| Ionised doping (cm⁻³) | 10¹⁷ | 5 × 10¹⁸ |
| Minority diffusion coefficient (cm²/s) | 8 | 2 |
| Minority lifetime (ns) | 5 | 0.5 |

Also assumed are an effective gap reduction $\Delta E_g$ = 20 meV in the emitter, defined by $n_{iE}^2=n_{iB}^2\exp(\Delta E_g/k_BT)$, and effective densities of states $N_c$ = 2 × 10¹⁹ cm⁻³ and $N_v$ = 2 × 10¹⁹ cm⁻³ in the base.

**Lengths.** $L_n$ = 2000 nm, so $u$ = 0.500. In the emitter $L_{pE}$ = 316 nm, so $W_E/L_{pE}$ = 3.16.

**Injection ratio.** $n_{iE}^2/n_{iB}^2$ = 2.17. This gives $G$ = 0.0318 and $G_0$ = 0.0344.

**Gains.**

| Quantity | Any $W/L_n$ | Thin-base product form |
|---|---|---|
| $\alpha_T$ | 0.8868 | 0.8750 |
| $\gamma$ | 0.9692 | 0.9667 |
| $\alpha$ | 0.8595 | 0.8459 |
| $\beta$ | 6.12 | 5.49 |

The sum form gives $\beta_{\rm sum}$ = 6.27. The bracket of Section 7 is satisfied, and here the sum form lies closer to $\beta$ than the product form.

**Which loss dominates.** Base recombination supplies 78.1 % of the base current. Even with $\gamma=1$ the gain would be 7.84. Base recombination is the larger of the two losses in this model.

**Bias and injection level.** Inverting $J_{nC}$ gives

$$\Delta n_0=\frac{J_CL_n\sinh u}{qD_{nB}},$$

which equals 1.63 × 10¹⁵ cm⁻³, or 0.0163 of $N_B$. This small ratio is consistent with low injection in the base. With $n_{iB}^2=N_cN_v\exp(-E_g/k_BT)$, for a non-degenerate base,

$$V_{BE}=V_T\ln\!\left(1+\frac{\Delta n_0N_B}{n_{iB}^2}\right),$$

which equals 2.88 V. The base current density is $J_C/\beta$ = 3.27 A/cm².